Pit density and edge speed from partly thinned WS₂

Three pieces cut from one WS₂ film are etched in an oxidant. In the top layer, triangular pits open at random points and widen until the layer is gone. After its own etching time t, each piece is imaged. The image gives the fraction X of the top layer that remains and the length L of exposed layer edge per unit area. Two quantities are wanted: the number N of pits per area and the speed v at which the pit edges advance.

THE READINGS

These values were made for this exercise and rounded as data are.

Piece A: t = 40 s, X = 0.85, L = 7.1 µm⁻¹
Piece B: t = 70 s, X = 0.60, L = 8.7 µm⁻¹
Piece C: t = 100 s, X = 0.36, L = 7.3 µm⁻¹

The standard error is 0.01 for each X and 0.2 µm⁻¹ for each L. These errors are taken as independent of one another, and the etching times as exact. In addition, the length scale of the microscope has a standard error of 1 percent, which all three pieces share.

THE MODEL

The derivation uses these premises:

1. The pit centres are scattered independently and uniformly, with mean density N. The layer extends far beyond the imaged field.
2. All pits start at t = 0. No pit starts later.
3. Each pit is an equilateral triangle around its centre, and all triangles have the same orientation.
4. Each edge moves along its own normal at the constant speed v. Where pits overlap, the etched region is the union of the triangles.

STEP 1: THE REMAINING FRACTION

At time t the distance from a pit's centre to each of its edges is r = vt. An equilateral triangle with this inner radius has side 2√3 r and perimeter 6√3 r. Its area is half the perimeter times the inner radius:

A = 3√3 r² = 3√3 v²t²

A chosen point of the layer survives if no pit has reached it. The centres of the pits that would have reached it lie in a triangle of area A, which is the pit shape turned by 180° about the point.

Scatter M centres over a region of area M/N. One centre misses the turned triangle with probability 1 − NA/M, and all M miss it with probability (1 − NA/M)^M. As M grows at fixed N, this tends to exp(−NA). The remaining fraction is therefore

X = exp(−3√3 N v²t²)

Overlap of pits is already included, because the argument asks whether a point has been reached at all, not how often.

STEP 2: THE EDGE LENGTH PER AREA

During a short time dt, the exposed edge sweeps an area vL dt per unit area of film. Corrections at the corners are of order dt². The swept area is the loss of layer, so −dX/dt = vL, and

L = 6√3 N v t · exp(−3√3 N v²t²)

The first factor is the total perimeter that the pits would have without overlap. The second is the remaining fraction X.

STEP 3: THE MAXIMUM

Written with r = vt, the edge density is L = 6√3 N r exp(−3√3 N r²). Its derivative is

dL/dr = 6√3 N (1 − 6√3 N r²) exp(−3√3 N r²)

This is positive for small r and changes sign once, at r² = 1/(6√3 N). There the exponent equals −1/2, so the maximum occurs when X = 1/√e, a remaining fraction of 0.607. Here e is the base of natural logarithms. Inserting this r gives

L_max = √(6√3 N/e)

The speed has dropped out. It sets the time of the maximum,

t_max = 1/(v √(6√3 N))

but not its height.

STEP 4: SOLVING FOR THE TWO UNKNOWNS

The fraction X by itself can't separate N from v, because it contains them in the product Nv². Doubling v and dividing N by four leaves the whole curve X(t) unchanged. The edge length supplies the missing information.

Define y = −ln X, so that y = 3√3 N v²t². Squaring the expression for L gives

L² = 108 N²v²t² X² = 12√3 N y X²

Hence

N = L²/(12√3 X² y)

The time doesn't enter this formula. For the speed, note that 6√3 N v²t² = 2y, so vtL = 2yX and

v = 2Xy/(Lt)

Each piece thus gives its own N and v.

A reading of L without X still gives a bound. The product X²y = y exp(−2y) is largest at y = 1/2, where it equals 1/(2e). Therefore

N ≥ eL²/(6√3)

For piece A, the edge length alone requires N to be at least 13.2 µm⁻².

STEP 5: HOW ERRORS CARRY THROUGH

Take logarithms of both formulas and differentiate, using δy = −δX/X. To first order in the errors,

δN/N = 2 δL/L + (1/y − 2) δX/X
δv/v = −δL/L + (1 − 1/y) δX/X

Each coefficient of δX/X vanishes at one value of y:

• At y = 1/2, the state of maximum edge density, an error in X has no first-order effect on N.
• At y = 1, where X = 1/e, an error in X has no first-order effect on v.

Since the errors of L and X are independent, their contributions add in squares. With σ_X and σ_L for the standard errors of the readings, the relative standard errors s_N and s_v follow from

s_N² = (2σ_L/L)² + ((1/y − 2) σ_X/X)²
s_v² = (σ_L/L)² + ((1 − 1/y) σ_X/X)²

STEP 6: THE NUMBERS FOR EACH PIECE

The errors below come from the readings, without the shared length scale.

Piece A: y = 0.163
N = 20.7 µm⁻², relative error 7.5 percent
v = 0.973 nm/s, relative error 6.7 percent

Piece B: y = 0.511
N = 19.8 µm⁻², relative error 4.6 percent
v = 1.01 nm/s, relative error 2.8 percent

Piece C: y = 1.02
N = 19.4 µm⁻², relative error 6.2 percent
v = 1.01 nm/s, relative error 2.7 percent

Piece B lies close to y = 1/2. In its value of N, the contribution from X is less than a tenth of the contribution from L. Piece C lies close to y = 1, and the same holds for its value of v.

STEP 7: COMBINING THE PIECES

Give each estimate of ln N the weight w = 1/s_N², and form the weighted mean:

ln N̄ = Σ w ln N / Σ w

Independent errors add in squares, so the variance of this mean is Σ w² s_N²/(Σ w)² = 1/Σ w. The speed is treated in the same way, with weights 1/s_v². The relative errors of the two means are 3.3 percent for N and 1.9 percent for v. Every single estimate lies within its own standard error of the corresponding mean.

The shared length scale needs separate treatment, because averaging over pieces doesn't reduce it. Suppose true lengths are (1 + ε) times the reported ones. The fraction X is a ratio of areas and stays the same. The edge length per area has the dimension of an inverse length, so its true value is the reported one divided by 1 + ε. From the formulas of Step 4, the true N is the reported N divided by (1 + ε)², and the true v is the reported v times 1 + ε. To first order, the relative changes are −2ε and +ε.

Taking the scale error as independent of the reading errors and adding in squares gives the answer to the inverse problem:

N = 19.8 ± 0.77 µm⁻²
v = 1.00 ± 0.021 nm/s

STEP 8: THE PEAK OF THE ETCHING REACTION

The inferred pit density fixes the largest edge density. Since L_max varies as √N, its relative error is half that of N:

L_max = √(6√3 N/e) = 8.71 ± 0.17 µm⁻¹

The time of the peak follows from X without any length measurement. Because y grows as t² and equals 1/2 at the peak,

t_max = t/√(2y), with δt_max/t_max = δX/(2Xy)

Of the three pieces, C gives the smallest relative error, and its reading yields

t_max = 70.0 ± 0.95 s

At this moment the layer disappears fastest. The fraction of the film area cleared per unit time is

v L_max = 1/(√e t_max)

which amounts to 0.867 percent of the film area per second.

This can be expressed as a count of crystal cells. The compiled in-plane lattice constant of 2H WS₂ at 300 K is a = 3.153 Å (arXiv:1605.07067). A hexagonal in-plane cell has area √3a²/2. With this value of a taken as exact, the peak removal rate in one layer is

2/(√3 a² √e t_max) = 1.01 × 10¹³ cells per cm² and second

Its relative error equals that of t_max, 1.4 percent. An error of the microscope's length scale doesn't enter.

CHECKING THE ANSWER

The readings were made from the model with v = 1 nm/s and an assumed pit density of N = 20 µm⁻². Each reading was then shifted from its model value by less than one standard error. The inferred N and v both agree with these starting values within their standard errors. The results describe this model film under the four stated premises.